# First-order eigenvalue changes and noise amplification in non-orthogonal bases: a numerical check

```python
"""
Result under test, for H c = e S c with c^T S c = 1 (real symmetric H, S > 0):
    first-order eigenvalue change  de = c^T (dH - e dS) c,
    noise amplification A = |c|^2 <= 1/s_min, and max A >= 1/(M s_min).
H: Hamiltonian matrix, S: overlap matrix, e: eigenvalue, c: coefficients,
s_min: smallest eigenvalue of S, M: number of orbitals.
Example: hydrogen atom in normalized s-type Gaussians exp(-a r^2).
Internal units are atomic units; printed numbers are in eV and angstrom.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
rng = np.random.default_rng(12345)
M = 5


def exponents(ratio):
    center = 1.5 * ANG**2
    return center * float(ratio) ** (np.arange(M) - (M - 1) / 2)


def analytic_matrices(a):
    p = a[:, None] + a[None, :]
    product = a[:, None] * a[None, :]
    S = (2 * np.sqrt(product) / p) ** 1.5
    H = 3 * product / p * S - 2 * np.sqrt(p / np.pi) * S
    return H, S


def integrated_matrices(a, r, w):
    """Matrix elements from their defining radial integrals."""
    norm = (2 * a / np.pi) ** 0.75
    chi = norm[:, None] * np.exp(-a[:, None] * r**2)
    slope = -2 * a[:, None] * r * chi
    S = (chi * (4 * np.pi * w * r**2)) @ chi.T
    T = 0.5 * (slope * (4 * np.pi * w * r**2)) @ slope.T
    V = -(chi * (4 * np.pi * w * r)) @ chi.T
    return T + V, S


def symmetric_noise():
    """Off-diagonal variance 1, diagonal variance 2."""
    x = rng.standard_normal((M, M))
    return (x + x.T) / np.sqrt(2)


def levels(H, S):
    return eigh(H, S, eigvals_only=True)


def row(values, fmt):
    return " ".join(format(v, fmt) for v in values)


# Analytic matrix elements against Gauss-Legendre integration
R_MAX = 32.0
x, wx = np.polynomial.legendre.leggauss(400)
r_ref, w_ref = R_MAX * (x + 1) / 2, R_MAX * wx / 2
for ratio in (4, 3, 2):
    a = exponents(ratio)
    for exact, integral in zip(analytic_matrices(a),
                               integrated_matrices(a, r_ref, w_ref)):
        assert np.allclose(exact, integral, rtol=0, atol=1e-8)

# First and second order against differences of exact eigenvalues
H, S = analytic_matrices(exponents(4))
e, C = eigh(H, S)
dH, dS = symmetric_noise(), symmetric_noise()
step = 2e-5
e_plus = levels(H + step * dH, S + step * dS)
e_minus = levels(H - step * dH, S - step * dS)
slope_exact = (e_plus - e_minus) / (2 * step)
curve_exact = (e_plus + e_minus - 2 * e) / (2 * step**2)
missing_term = []
for n in range(M):
    c = C[:, n]
    W = dH - e[n] * dS
    first = c @ W @ c
    scale = (c @ c) * (np.linalg.norm(dH, 2)
                       + abs(e[n]) * np.linalg.norm(dS, 2))
    assert abs(first - slope_exact[n]) < 1e-4 * scale
    assert abs(first) <= scale
    missing_term.append(abs(c @ dH @ c - slope_exact[n]) / scale)
    terms = [(C[:, m] @ W @ c) ** 2 / (e[n] - e[m])
             for m in range(M) if m != n]
    terms.append(-(c @ dS @ c) * first)
    # scale by the sum of magnitudes, since the terms may cancel
    assert abs(sum(terms) - curve_exact[n]) < 1e-2 * np.sum(np.abs(terms))
# Leaving out the overlap term must give a wrong slope
assert max(missing_term) > 1e-2

# Change of one orbital exponent: both H and S respond
a = exponents(4)
delta = 1e-4
up, down = a.copy(), a.copy()
up[2] *= np.exp(delta)
down[2] *= np.exp(-delta)
Hu, Su = analytic_matrices(up)
Hd, Sd = analytic_matrices(down)
c0 = C[:, 0]
part_H = c0 @ (Hu - Hd) @ c0 / (2 * delta)
part_S = -e[0] * (c0 @ (Su - Sd) @ c0) / (2 * delta)
actual = (levels(Hu, Su)[0] - levels(Hd, Sd)[0]) / (2 * delta)
assert abs(part_H + part_S - actual) < 1e-6
print("Ratio 4, ground-state derivative by ln(middle exponent):")
print(f" dH part {part_H*EV:.5f} eV, dS part {part_S*EV:.5f} eV")
print(f" sum {(part_H+part_S)*EV:.5f} eV, direct {actual*EV:.5f} eV")

# Two equal orbitals with round model parameters (energies in eV)
onsite, hopping, overlap, change = -10.0, -9.5, 0.9, 0.01
swap = np.array([[0.0, 1.0], [1.0, 0.0]])
H2 = onsite * np.eye(2) + hopping * swap
S2 = np.eye(2) + overlap * swap
e2, C2 = eigh(H2, S2)
A2 = np.sum(C2**2, axis=0)
assert np.allclose(A2, [1 / (1 + overlap), 1 / (1 - overlap)])
shift2 = levels(H2 + change * swap, S2) - e2
assert np.allclose(shift2, [change / (1 + overlap), -change / (1 - overlap)])
print(f"Two orbitals: onsite {onsite} eV, hopping {hopping} eV")
print(f" overlap {overlap}, s_min {np.linalg.eigvalsh(S2)[0]:.3f}")
print(f" levels (bonding, antibonding): {row(e2, '.4f')} eV")
print(f" amplification A: {row(A2, '.4f')}")
print(f" hopping change {change} eV, shifts: {row(shift2, '.5f')} eV")

# Hydrogen atom: noise and grid error for three basis spacings
noise_H_eV, noise_S, draws = 1e-6, 1e-7, 4000
h_ang = 0.02
h = h_ang / ANG
r_grid = h * np.arange(1, int(R_MAX / h) + 1)   # integrand vanishes at r = 0
w_grid = np.full(r_grid.size, h)
print(f"Hydrogen: {M} Gaussians, noise H {noise_H_eV:.0e} eV, "
      f"noise S {noise_S:.0e}")
print(f" random draws {draws}, radial grid spacing {h_ang} angstrom")
for ratio in (4, 3, 2):
    a = exponents(ratio)
    H, S = analytic_matrices(a)
    e, C = eigh(H, S)
    s, U = np.linalg.eigh(S)
    s_min, u = s[0], U[:, 0]
    A = np.sum(C**2, axis=0)
    assert np.isclose(A.sum(), np.sum(1 / s), rtol=1e-7)
    assert 1 / (M * s_min) <= A.max() <= 1 / s_min * (1 + 1e-9)

    # Finite changes of H at fixed S: general limit and exact total shift
    for _ in range(200):
        big = 0.1 * symmetric_noise()
        limit = np.linalg.norm(big, 2) / s_min
        assert np.max(np.abs(levels(H + big, S) - e)) <= limit * (1 + 1e-9)
    eta = 0.01
    total = np.sum(levels(H + eta * np.outer(u, u), S) - e)
    assert np.isclose(total, eta / s_min, rtol=1e-6)

    # Random noise: full diagonalization against the rms formula
    sigma_H = noise_H_eV / EV
    shifts = np.array([levels(H + sigma_H * symmetric_noise(),
                              S + noise_S * symmetric_noise()) - e
                       for _ in range(draws)])
    rms = np.sqrt(np.mean(shifts**2, axis=0))
    rms_formula = np.sqrt(2) * A * np.sqrt(sigma_H**2 + (e * noise_S) ** 2)
    # sampling error of an rms is about 1.1 percent for 4000 draws
    assert np.allclose(rms, rms_formula, rtol=0.06, atol=0)

    # Grid error acts as a potential at the nucleus
    Hg, Sg = integrated_matrices(a, r_grid, w_grid)
    assert np.max(np.abs(Sg - S)) < 1e-10
    c0 = C[:, 0]
    grid_first = c0 @ ((Hg - H) - e[0] * (Sg - S)) @ c0
    grid_actual = levels(Hg, Sg)[0] - e[0]
    psi_nucleus = c0 @ (2 * a / np.pi) ** 0.75
    grid_contact = np.pi * h**2 / 3 * psi_nucleus**2
    grid_limit = np.linalg.norm(Hg - H, 2) / s_min
    assert np.isclose(grid_first, grid_actual, rtol=0.02)
    assert np.isclose(grid_first, grid_contact, rtol=0.01)
    assert abs(grid_actual) < 0.1 * grid_limit

    print(f"Exponent ratio {ratio}: {row(a / ANG**2, '.4f')} angstrom^-2")
    print(f" s_min {s_min:.4e}, 1/s_min {1/s_min:.2f}, "
          f"1/(M s_min) {1/(M*s_min):.2f}")
    print(f" trace of inverse S {np.sum(1/s):.2f}")
    print(f" levels: {row(e * EV, '.4f')} eV")
    print(f" ground-state coefficients: {row(c0 * np.sign(c0.sum()), '.4f')}")
    print(f" amplification A: {row(A, '.3f')}")
    print(f" rms shift, formula: {row(rms_formula * EV, '.2e')} eV")
    print(f" rms shift, sampled: {row(rms * EV, '.2e')} eV")
    print(f" grid shift of ground state: first order {grid_first*EV:.5f} eV")
    print(f"  direct {grid_actual*EV:.5f} eV, "
          f"contact formula {grid_contact*EV:.5f} eV")
    print(f"  limit for any level, norm(dH)/s_min: {grid_limit*EV:.3f} eV")

print("PASS")
```

Printed output:

```
Ratio 4, ground-state derivative by ln(middle exponent):
 dH part 1.48922 eV, dS part -1.39943 eV
 sum 0.08978 eV, direct 0.08978 eV
Two orbitals: onsite -10.0 eV, hopping -9.5 eV
 overlap 0.9, s_min 0.100
 levels (bonding, antibonding): -10.2632 -5.0000 eV
 amplification A: 0.5263 10.0000
 hopping change 0.01 eV, shifts: 0.00526 -0.10000 eV
Hydrogen: 5 Gaussians, noise H 1e-06 eV, noise S 1e-07
 random draws 4000, radial grid spacing 0.02 angstrom
Exponent ratio 4: 0.0938 0.3750 1.5000 6.0000 24.0000 angstrom^-2
 s_min 6.8335e-02, 1/s_min 14.63, 1/(M s_min) 2.93
 trace of inverse S 22.24
 levels: -13.5634 -3.3606 4.8473 62.1058 348.0241 eV
 ground-state coefficients: -0.0106 0.4680 0.5190 0.1288 0.0354
 amplification A: 0.506 1.711 6.592 7.154 6.278
 rms shift, formula: 1.21e-06 2.55e-06 1.04e-05 6.36e-05 3.09e-04 eV
 rms shift, sampled: 1.20e-06 2.59e-06 1.03e-05 6.38e-05 3.13e-04 eV
 grid shift of ground state: first order 0.00997 eV
  direct 0.00995 eV, contact formula 0.00997 eV
  limit for any level, norm(dH)/s_min: 6.035 eV
Exponent ratio 3: 0.1667 0.5000 1.5000 4.5000 13.5000 angstrom^-2
 s_min 2.3906e-02, 1/s_min 41.83, 1/(M s_min) 8.37
 trace of inverse S 54.50
 levels: -13.5370 -2.9192 8.8448 57.6264 229.9168 eV
 ground-state coefficients: 0.0705 0.4561 0.4272 0.1196 0.0675
 amplification A: 0.414 3.051 13.894 18.957 18.182
 rms shift, formula: 9.86e-07 4.49e-06 2.62e-05 1.57e-04 5.92e-04 eV
 rms shift, sampled: 9.95e-07 4.47e-06 2.58e-05 1.56e-04 5.84e-04 eV
 grid shift of ground state: first order 0.00900 eV
  direct 0.00899 eV, contact formula 0.00900 eV
  limit for any level, norm(dH)/s_min: 7.877 eV
Exponent ratio 2: 0.3750 0.7500 1.5000 3.0000 6.0000 angstrom^-2
 s_min 1.7219e-03, 1/s_min 580.74, 1/(M s_min) 116.15
 trace of inverse S 639.09
 levels: -13.4249 -0.8268 16.3612 58.6886 150.2126 eV
 ground-state coefficients: 0.4166 0.0590 0.5648 -0.1352 0.2249
 amplification A: 0.565 20.383 117.877 212.572 287.693
 rms shift, formula: 1.34e-06 2.89e-05 3.20e-04 1.79e-03 6.13e-03 eV
 rms shift, sampled: 1.31e-06 2.86e-05 3.15e-04 1.79e-03 6.14e-03 eV
 grid shift of ground state: first order 0.00752 eV
  direct 0.00751 eV, contact formula 0.00752 eV
  limit for any level, norm(dH)/s_min: 40.243 eV
PASS
```
